# Oxide-to-silicon etch selectivity for one ion energy and for two: a numerical check

```python
"""Selectivity of oxide over silicon for ions of one energy and of two energies.
Yield (Si atoms removed per ion): Y = A*(sqrt(E)-sqrt(Eth)) for E > Eth, else 0.
A: common slope; Eth: 36 eV (oxide), 81 eV (silicon); S = <Y_ox>/<Y_Si>.
Claims: 75 eV ions give Y_Si = 0 (S unbounded in the model);
an equal-flux mixture of 50 and 100 eV ions gives S = 5*sqrt(2)-2.
Energies in eV; plasma parameters are rough round values."""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp

A = 0.1
TH_OX, TH_SI = 36.0, 81.0
rng = np.random.default_rng(12345)
N_IONS = 2_000_000


def etch_yield(energy, threshold):
    energy = np.asarray(energy, dtype=float)
    return A * np.maximum(np.sqrt(np.maximum(energy, 0)) - np.sqrt(threshold), 0)


def mean_yields(energies, th_ox=TH_OX, th_si=TH_SI):
    return (float(np.mean(etch_yield(energies, th_ox))),
            float(np.mean(etch_yield(energies, th_si))))


def ratio(pair):
    return pair[0] / pair[1] if pair[1] > 0 else np.inf


def removed_atoms(energies):
    """Random integer removal by each ion, summed over all ions."""
    return (int(rng.poisson(etch_yield(energies, TH_OX)).sum()),
            int(rng.poisson(etch_yield(energies, TH_SI)).sum()))


# Main comparison: closed forms against ion-by-ion removal
single = mean_yields([75.0])
mix = mean_yields([50.0, 100.0])
S_mix = 5 * np.sqrt(2) - 2
count_single = removed_atoms(np.full(N_IONS, 75.0))
count_mix = removed_atoms(rng.choice([50.0, 100.0], N_IONS))
assert count_single[1] == 0
assert abs(count_single[0] / N_IONS / (A * (5 * np.sqrt(3) - 6)) - 1) < 0.01
assert abs(ratio(count_mix) / S_mix - 1) < 0.02   # nearly six standard errors
assert abs(ratio(mix) / S_mix - 1) < 1e-12

# Unequal mixture: fraction f of the ions at 100 eV
f_high = 0.2
S_fraction = 4 + (1 - f_high) / f_high * (np.sqrt(50) - 6)
sample = np.where(rng.random(N_IONS) < f_high, 100.0, 50.0)
assert abs(ratio(removed_atoms(sample)) / S_fraction - 1) < 0.03

# Two equal lines at 75-d and 75+d: critical spread and monotonic fall
spreads = np.arange(0, 25.001, 0.01)
scan = [mean_yields([75 - d, 75 + d]) for d in spreads]
d_critical = max(d for d, y in zip(spreads, scan) if y[1] < 1e-12)
assert abs(d_critical - (TH_SI - 75)) < 0.011
finite = np.array([ratio(y) for d, y in zip(spreads, scan) if d > 6.02])
assert np.all(np.diff(finite) < 0)
S_spread = {}
for d in (10.0, 15.0):
    up, low = np.sqrt(75 + d), np.sqrt(75 - d)
    S_spread[d] = (up + low - 12) / (up - 9)
    assert abs(ratio(mean_yields([75 - d, 75 + d])) / S_spread[d] - 1) < 1e-10
oxide_drop = single[0] - mix[0]
drop_estimate = A * 25**2 / (8 * 75**1.5)
assert abs(drop_estimate / oxide_drop - 1) < 0.06  # next order in (d/E)^2

# Thickness rates and overetch
n_ox = 2.20 / 60.084 * c.N_A          # formula units per cm3
n_si = 2.33 / 28.086 * c.N_A          # atoms per cm3
flux = 1e-3 / c.e                     # ions per cm2 per s at 1 mA/cm2
to_nm_min = 1e7 * 60
rate_single = flux * single[0] / n_ox * to_nm_min
rate_ox = flux * mix[0] / n_ox * to_nm_min
rate_si = flux * mix[1] / n_si * to_nm_min
S_thickness = S_mix * n_si / n_ox
clear_time = 100 / rate_ox
si_loss = rate_si * 0.2 * clear_time
assert abs(si_loss - 20 / S_thickness) < 1e-9

# Spontaneous etching of silicon by fluorine
background = 10 * 0.001
S_single_bg = single[0] / (single[1] + background)
S_mix_bg = mix[0] / (mix[1] + background)

# Gaussian spread around 75 eV: quadrature against random ions
sigma = 5.0


def gaussian_mean(threshold):
    def integrand(energy):
        weight = np.exp(-0.5 * ((energy - 75) / sigma)**2)
        return float(etch_yield(energy, threshold)) * weight
    area = quad(integrand, threshold, 125, points=[max(75, threshold + 1)])[0]
    return area / (sigma * np.sqrt(2 * np.pi))


gauss = (gaussian_mean(TH_OX), gaussian_mean(TH_SI))
gauss_sample = mean_yields(rng.normal(75, sigma, N_IONS))
assert abs(ratio(gauss_sample) / ratio(gauss) - 1) < 0.02

# Sinusoidal energy between 50 and 100 eV: phase average against energy integral
phase = (np.arange(200000) + 0.5) * 2 * np.pi / 200000
sine = mean_yields(75 + 25 * np.sin(phase))
for value, threshold in zip(sine, (TH_OX, TH_SI)):
    integral = quad(lambda e: float(etch_yield(e, threshold)) / np.pi, 50, 100,
                    weight='alg', wvar=(-0.5, -0.5), limit=200)[0]
    assert abs(integral / value - 1) < 1e-3

# Threshold shifts
S_si70_single = ratio(mean_yields([75.0], th_si=70))
S_si70 = ratio(mean_yields([50.0, 100.0], th_si=70))
S_si92 = ratio(mean_yields([50.0, 100.0], th_si=92))
S_ox41 = ratio(mean_yields([50.0, 100.0], th_ox=41))

# Sheath collisions: Child law checked by integrating Poisson's equation
J, mass, volts = 10.0, 40 * c.atomic_mass, 100.0
sheath = np.sqrt(4 / 9 * c.epsilon_0 * np.sqrt(2 * c.e / mass) * volts**1.5 / J)


def poisson_rhs(x, state):
    speed = np.sqrt(2 * c.e * state[0] / mass)
    return [state[1], J / (c.epsilon_0 * speed)]


def reached(x, state):
    return state[0] - volts


reached.terminal = True
path = solve_ivp(poisson_rhs, (0, 0.01), [1e-4, 0.0], events=reached,
                 rtol=1e-8, atol=1e-10)
assert len(path.t_events[0]) == 1
assert abs(path.t_events[0][0] / sheath - 1) < 0.01  # small nonzero start voltage
gas_density = 0.010 * c.torr / (c.k * 300)
free_path = 1 / (gas_density * 5e-19)
p_collision = 1 - np.exp(-sheath / free_path)
for energy in np.linspace(1, 100, 100):     # energy shared by ion and neutral
    part = np.linspace(0, energy, 501)
    for threshold in (TH_OX, TH_SI):
        shared = etch_yield(part, threshold) + etch_yield(energy - part, threshold)
        assert np.all(shared <= etch_yield(energy, threshold) + 1e-12)

print(f"Thresholds oxide, silicon: {TH_OX:.0f}, {TH_SI:.0f} eV")
print(f"Common slope A: {A:.2f} atoms/ion/sqrt(eV)")
print(f"75 eV: oxide yield {single[0]:.4f}, silicon yield {single[1]:.4f} per ion")
print(f"75 eV: model selectivity {ratio(single)} (inf = unbounded)")
for e in (50.0, 100.0):
    y = mean_yields([e])
    print(f"{e:.0f} eV: oxide yield {y[0]:.4f}, silicon yield {y[1]:.4f} per ion")
print(f"100 eV alone: selectivity {ratio(mean_yields([100.0])):.3f}")
print(f"Mixture: oxide yield {mix[0]:.4f}, silicon yield {mix[1]:.4f} per ion")
print(f"Mixture: yield selectivity {S_mix:.3f}")
print(f"Ion-by-ion simulation, mixture selectivity: {ratio(count_mix):.3f}")
print(f"Ion-by-ion simulation, silicon atoms removed at 75 eV: {count_single[1]}")
print(f"Oxide yield drop, mixture vs 75 eV: {100*oxide_drop/single[0]:.2f} %")
print(f"Oxide drop: actual {oxide_drop:.5f}, estimate {drop_estimate:.5f} per ion")
print(f"Largest half-spread with no silicon etching: {d_critical:.2f} eV")
for d, s in S_spread.items():
    print(f"Selectivity for lines at 75 +/- {d:.0f} eV: {s:.2f}")
print(f"Selectivity with fraction {f_high:.1f} at 100 eV: {S_fraction:.3f}")
print("Mass densities oxide, silicon: 2.20, 2.33 g/cm3 (inputs)")
print(f"Number densities oxide, silicon: {n_ox:.3e}, {n_si:.3e} cm^-3")
print(f"Density ratio silicon/oxide: {n_si/n_ox:.3f}")
print(f"Ion flux at 1 mA/cm2: {flux:.3e} cm^-2 s^-1")
print(f"75 eV: oxide rate {rate_single:.1f} nm/min")
print(f"Mixture: oxide rate {rate_ox:.1f}, silicon rate {rate_si:.2f} nm/min")
print(f"Mixture: thickness selectivity {S_thickness:.2f}")
print(f"Time to clear 100 nm oxide, mixture: {clear_time:.2f} min")
print(f"Silicon loss in 20 % overetch, mixture: {si_loss:.2f} nm")
print(f"Fluorine background (10 F/ion x 0.001): {background:.3f} Si atoms/ion")
print(f"Yield selectivity with background, 75 eV: {S_single_bg:.1f}")
print(f"Yield selectivity with background, mixture: {S_mix_bg:.2f}")
print(f"Gaussian spread {sigma:.0f} eV about 75 eV: silicon yield {gauss[1]:.5f}")
print(f"Gaussian spread: yield selectivity {ratio(gauss):.0f}")
print(f"Sinusoidal 50-100 eV: yields {sine[0]:.4f}, {sine[1]:.4f} per ion")
print(f"Sinusoidal 50-100 eV: yield selectivity {ratio(sine):.2f}")
print(f"Silicon threshold 70 eV: S at 75 eV {S_si70_single:.2f}, mixture {S_si70:.2f}")
print(f"Silicon threshold 92 eV: mixture S {S_si92:.2f}")
print(f"Oxide threshold 41 eV: mixture S {S_ox41:.2f}")
print("Gas: 10 mTorr, 300 K; cross section 5e-15 cm2; ion mass 40 u (inputs)")
print(f"Child-law sheath at 100 V: {sheath*1e3:.2f} mm; mean free path {free_path*1e3:.2f} mm")
print(f"Collision probability at 100 V: {100*p_collision:.1f} %")
print(f"Mixture S bounds from collisions in this sheath: {S_mix*(1-p_collision):.2f}"
      f" to {S_mix/(1-p_collision):.2f}")
print("OK")
```

It prints:

```
Thresholds oxide, silicon: 36, 81 eV
Common slope A: 0.10 atoms/ion/sqrt(eV)
75 eV: oxide yield 0.2660, silicon yield 0.0000 per ion
75 eV: model selectivity inf (inf = unbounded)
50 eV: oxide yield 0.1071, silicon yield 0.0000 per ion
100 eV: oxide yield 0.4000, silicon yield 0.1000 per ion
100 eV alone: selectivity 4.000
Mixture: oxide yield 0.2536, silicon yield 0.0500 per ion
Mixture: yield selectivity 5.071
Ion-by-ion simulation, mixture selectivity: 5.076
Ion-by-ion simulation, silicon atoms removed at 75 eV: 0
Oxide yield drop, mixture vs 75 eV: 4.69 %
Oxide drop: actual 0.01247, estimate 0.01203 per ion
Largest half-spread with no silicon etching: 6.00 eV
Selectivity for lines at 75 +/- 10 eV: 24.06
Selectivity for lines at 75 +/- 15 eV: 10.75
Selectivity with fraction 0.2 at 100 eV: 8.284
Mass densities oxide, silicon: 2.20, 2.33 g/cm3 (inputs)
Number densities oxide, silicon: 2.205e+22, 4.996e+22 cm^-3
Density ratio silicon/oxide: 2.266
Ion flux at 1 mA/cm2: 6.242e+15 cm^-2 s^-1
75 eV: oxide rate 45.2 nm/min
Mixture: oxide rate 43.1, silicon rate 3.75 nm/min
Mixture: thickness selectivity 11.49
Time to clear 100 nm oxide, mixture: 2.32 min
Silicon loss in 20 % overetch, mixture: 1.74 nm
Fluorine background (10 F/ion x 0.001): 0.010 Si atoms/ion
Yield selectivity with background, 75 eV: 26.6
Yield selectivity with background, mixture: 4.23
Gaussian spread 5 eV about 75 eV: silicon yield 0.00154
Gaussian spread: yield selectivity 173
Sinusoidal 50-100 eV: yields 0.2598, 0.0276 per ion
Sinusoidal 50-100 eV: yield selectivity 9.41
Silicon threshold 70 eV: S at 75 eV 9.06, mixture 3.10
Silicon threshold 92 eV: mixture S 12.42
Oxide threshold 41 eV: mixture S 4.26
Gas: 10 mTorr, 300 K; cross section 5e-15 cm2; ion mass 40 u (inputs)
Child-law sheath at 100 V: 0.93 mm; mean free path 6.21 mm
Collision probability at 100 V: 13.9 %
Mixture S bounds from collisions in this sheath: 4.37 to 5.89
OK
```
